**Scattering-matrix composition against transfer-matrix elimination in an AlN/GaN double barrier**

The program computes the transmission \(T\) of a double barrier by composing layer scattering matrices, whose propagation factors never grow. It compares this with a transfer-matrix product \(M\), from which \(t=M_{11}-M_{12}M_{21}/M_{22}\) is obtained by elimination, and with the shortcut \(M_{22}^{-1}\). The reference is a 150-digit matrix exponential of the equations for the envelope \(F\) and \(F'/m\), where \(m\) is the mass. The assertions require composition to match the reference off resonance for one and two channels, and the median elimination error to lie within a factor of 100 of \(\varepsilon/T\), where \(\varepsilon\) is machine epsilon. They also require the shortcut to hold in one channel and to fail in two channels at 6 nm, and both methods to lose accuracy roughly as \(\varepsilon/T_1\) inside a resonance, where \(T_1\) is the single-barrier transmission. For 6 nm barriers the output shows \(T=1.717\times10^{-41}\) from composition and a meaningless \(2.7\times10^{8}\) from elimination. The last part sizes nonparabolicity, thickness, bias, polarization, scattering and thermal occupation for 4 nm barriers, and asserts convergence of the staircase potentials.

## Check in Python

```python
"""Scattering-matrix composition for an AlN/GaN double-barrier diode.

Result under test: composing layer scattering matrices uses no growing
exponentials and keeps the off-resonance transmission T accurate, whereas
transfer-matrix multiplication followed by elimination of the reflected wave,
t = M11 - M12 M22^-1 M21, has relative error of order eps/T.
Also tested: 1/M22 survives in one channel but can fail in two coupled
channels when the barriers are thick, and at a narrow resonance both methods are limited by the conditioning of T(E).

Symbols: lengths in nm, energies in eV, masses in electron masses.
A layer is (thickness, mass, W); W is the matrix of channel potentials.
F = U (exp(ikz) a + exp(-ikz) b); F and F'/mass are continuous.
S = (r, t, rp, tp): r, t for incidence from the left, rp, tp from the right.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
EPS = np.finfo(float).eps
M_GAN, M_ALN, OFFSET, WELL = 0.2, 0.3, 2.0, 2.0
ENERGY, MAIN = 0.1, 4.0


def modes(layer, energy):
    w, u = np.linalg.eigh(layer[2])
    return u, np.sqrt((energy - w) * layer[1] / C + 0j)


def matching(first, second, energy):
    """Matrices P, Q giving amplitudes in 'first' from those in 'second'."""
    u1, k1 = modes(first, energy)
    u2, k2 = modes(second, energy)
    x = u1.T @ u2
    z = (first[1] / k1)[:, None] * x * (k2 / second[1])[None, :]
    return (x + z) / 2, (x - z) / 2


def star(sa, sb):
    ra, ta, rpa, tpa = sa
    rb, tb, rpb, tpb = sb
    one = np.eye(len(ra))
    right = np.linalg.inv(one - rpa @ rb)
    left = np.linalg.inv(one - rb @ rpa)
    return (ra + tpa @ left @ rb @ ta, tb @ right @ ta,
            rpb + tb @ right @ rpa @ tpb, tpa @ left @ tpb)


def scattering(layers, energy):
    n = len(layers[0][2])
    zero, one = np.zeros((n, n), complex), np.eye(n, dtype=complex)
    s = (zero, one, zero, one)
    for before, after in zip(layers[:-1], layers[1:]):
        p, q = matching(before, after, energy)
        pinv = np.linalg.inv(p)
        s = star(s, (q @ pinv, pinv, -pinv @ q, p - q @ pinv @ q))
        decay = np.diag(np.exp(1j * modes(after, energy)[1] * after[0]))
        s = star(s, (zero, decay, zero, decay))
    return s


def transfer(layers, energy):
    n = len(layers[0][2])
    m = np.eye(2 * n, dtype=complex)
    for before, after in zip(layers[:-1], layers[1:]):
        p, q = matching(after, before, energy)
        phase = 1j * modes(after, energy)[1] * after[0]
        growth = np.exp(np.concatenate([phase, -phase]))
        m = growth[:, None] * (np.block([[p, q], [q, p]]) @ m)
    return m


def eliminated_amplitude(layers, energy):
    m = transfer(layers, energy)
    return m[0, 0] - m[0, 1] * m[1, 0] / m[1, 1]


def shortcut_T(layers, energy):
    """T from M22^-1 (incidence from the right), for identical leads."""
    n = len(layers[0][2])
    m22 = transfer(layers, energy)[n:, n:]
    try:
        return abs(np.linalg.inv(m22)[0, 0])**2
    except np.linalg.LinAlgError:      # singular to rounding: no digits left
        return 0.0


def composed_T(layers, energy):
    t = scattering(layers, energy)[1][0, 0]
    k_in = modes(layers[0], energy)[1][0].real / layers[0][1]
    k_out = modes(layers[-1], energy)[1][0].real / layers[-1][1]
    return abs(t)**2 * k_out / k_in


def reference_T(layers, energy):
    """150-digit matrix exponential of the equations for (F, F'/mass)."""
    with mp.workdps(150):
        n = len(layers[0][2])
        e, c = mp.mpf(float(energy)), mp.mpf(float(C))
        total = mp.eye(2 * n)
        for d, mass, w in layers[1:-1]:
            a = mp.zeros(2 * n)
            for i in range(n):
                a[i, n + i] = mp.mpf(float(mass))
                for j in range(n):
                    wij = mp.mpf(float(w[i, j]))
                    a[n + i, j] = (wij - (e if i == j else 0)) / c
            total = mp.expm(a * mp.mpf(float(d))) * total

        def admittance(lead):
            mass = mp.mpf(float(lead[1]))
            return [mp.mpc(0, 1) * mp.sqrt((e - mp.mpf(float(lead[2][j, j])))
                                           * mass / c) / mass
                    for j in range(n)]
        yl, yr = admittance(layers[0]), admittance(layers[-1])
        system, rhs = mp.zeros(2 * n), mp.zeros(2 * n, 1)
        for i in range(2 * n):
            for j in range(n):
                system[i, j] = total[i, j] - total[i, n + j] * yl[j]
            rhs[i] = -(total[i, 0] + total[i, n] * yl[0])
        for i in range(n):
            system[i, n + i] = -1
            system[n + i, n + i] = -yr[i]
        t = mp.lu_solve(system, rhs)[n]
        return float(abs(t)**2 * mp.im(yr[0]) / mp.im(yl[0]))


def eliminated_T_digits(layers, energy, digits):
    """Transfer product and elimination, one channel, in 'digits' digits."""
    with mp.workdps(digits):
        e, c = mp.mpf(float(energy)), mp.mpf(float(C))

        def wave(lay):
            return mp.sqrt((e - mp.mpf(float(lay[2][0, 0])))
                           * mp.mpf(float(lay[1])) / c)
        m = mp.eye(2)
        for before, after in zip(layers[:-1], layers[1:]):
            k = wave(after)
            z = (wave(before) / mp.mpf(float(before[1]))
                 / (k / mp.mpf(float(after[1]))))
            step = mp.matrix([[(1 + z) / 2, (1 - z) / 2],
                              [(1 - z) / 2, (1 + z) / 2]])
            f = mp.exp(mp.mpc(0, 1) * k * mp.mpf(float(after[0])))
            m = mp.matrix([[f, 0], [0, 1 / f]]) * step * m
        return float(abs(m[0, 0] - m[0, 1] * m[1, 0] / m[1, 1])**2)


def flat(d, mass, potential):
    return (d, mass, np.array([[float(potential)]]))


def diode(barrier, m_gan=M_GAN, m_aln=M_ALN):
    lead, wall = flat(0.0, m_gan, 0.0), flat(barrier, m_aln, OFFSET)
    return [lead, wall, flat(WELL, m_gan, 0.0), wall, lead]


def staircase(segments, slices):
    """Segments (thickness, mass, offset, slope in eV/nm) as midpoint steps."""
    base, layers = 0.0, [flat(0.0, M_GAN, 0.0)]
    for d, mass, offset, slope in segments:
        for i in range(slices):
            mid = (i + 0.5) * d / slices
            layers.append(flat(d / slices, mass, base + offset + slope * mid))
        base += slope * d
    return layers + [flat(0.0, M_GAN, base)]


def relative(value, true):
    return abs(value / true - 1)


print(f"GaN mass {M_GAN}, AlN mass {M_ALN} (electron masses)")
print(f"band offset {OFFSET} eV, well {WELL} nm, energy {ENERGY} eV")
kappa = np.sqrt((OFFSET - ENERGY) * M_ALN / C)
print(f"hbar^2/2m0 = {C:.6f} eV nm^2, AlN decay constant {kappa:.4f} /nm")
print(f"machine epsilon {EPS:.3e}")

# Off-resonance transmission against barrier thickness
print("barrier nm | T composed | T eliminated | rel.err composed | 1/M22")
for b in (1.0, 2.0, 3.0, 4.0, 5.0, 6.0):
    stack = diode(b)
    true = reference_T(stack, ENERGY)
    good = composed_T(stack, ENERGY)
    bad = abs(eliminated_amplitude(stack, ENERGY))**2
    short = shortcut_T(stack, ENERGY)
    print(f"{b:.0f} | {good:.5e} | {bad:.5e} | "
          f"{relative(good, true):.1e} | {relative(short, true):.1e}")
    assert relative(good, true) < 1e-11
    assert relative(short, true) < 1e-11
    if b == 1.0:
        assert relative(bad, true) < 1e-5
    if b >= 4.0:
        assert relative(bad, true) > 0.5
thick = diode(6.0)
cured = eliminated_T_digits(thick, ENERGY, 60)
print(f"6 nm, elimination in 60 digits: T = {cured:.5e}")
assert relative(cured, composed_T(thick, ENERGY)) < 1e-10
largest_s = max(np.abs(np.array(scattering(thick[:j], ENERGY))).max()
                for j in range(2, 6))
largest_m = np.abs(transfer(thick, ENERGY)).max()
print(f"6 nm, largest entry after full layers: scattering {largest_s:.3f}, "
      f"transfer {largest_m:.3e}")
assert largest_s < 100 and largest_m > 1e12

# Error law: relative amplitude error of elimination is of order eps/T
for b in (1.0, 1.5, 2.0):
    ratios = []
    for e in np.linspace(0.05, 0.15, 21):
        t = scattering(diode(b), e)[1][0, 0]
        err = abs(eliminated_amplitude(diode(b), e) - t) / abs(t)
        ratios.append(err * abs(t)**2 / EPS)
    print(f"{b} nm: median amplitude error / (eps/T) = "
          f"{np.median(ratios):.2f}")
    assert 0.01 < np.median(ratios) < 100

# Two lateral channels: plane wave and first even harmonic of a modulation
PERIOD, MODULATION = 1.0, 0.2
g2 = (2 * np.pi / PERIOD)**2
w_gan = np.diag([0.0, C * g2 / M_GAN])
mix = np.sqrt(2) * MODULATION
w_aln = np.array([[OFFSET, mix], [mix, OFFSET + C * g2 / M_ALN]])
print(f"two channels: period {PERIOD} nm, Fourier amplitude {MODULATION} eV")
print(f"lateral energy: GaN {w_gan[1, 1]:.3f} eV, "
      f"AlN {C * g2 / M_ALN:.3f} eV")
decays = np.sqrt((np.linalg.eigvalsh(w_aln) - ENERGY) * M_ALN / C)
print(f"AlN decay constants {decays[0]:.3f} and {decays[1]:.3f} /nm")
print("barrier nm | T composed | T from M22^-1 | rel.err composed | M22^-1")
for b in (2.0, 4.0, 6.0):
    lead, wall = (0.0, M_GAN, w_gan), (b, M_ALN, w_aln)
    stack = [lead, wall, (WELL, M_GAN, w_gan), wall, lead]
    true = reference_T(stack, ENERGY)
    good, short = composed_T(stack, ENERGY), shortcut_T(stack, ENERGY)
    print(f"{b:.0f} | {good:.5e} | {short:.5e} | "
          f"{relative(good, true):.1e} | {relative(short, true):.1e}")
    assert relative(good, true) < 1e-10
    if b == 2.0:
        assert relative(short, true) < 1e-2
    if b == 6.0:
        assert relative(short, true) > 0.5


def resonance(barrier):
    """Lowest resonance energy, width and single-barrier transmission."""
    stack = diode(barrier)
    right_part = [flat(0.0, M_GAN, 0.0)] + stack[3:]

    def round_trip(e):
        return (scattering(stack[:3], e)[2][0, 0]
                * scattering(right_part, e)[0][0, 0])
    grid = np.linspace(0.02, 1.5, 150)
    p = np.array([round_trip(e) for e in grid])
    hit = next(i for i in range(len(grid) - 1)
               if p[i].imag * p[i + 1].imag < 0
               and p[i].real > 0 and p[i + 1].real > 0)
    e0 = brentq(lambda e: round_trip(e).imag, grid[hit], grid[hit + 1],
                xtol=1e-17, rtol=4 * EPS)
    h = 1e-5
    slope = (np.angle(round_trip(e0 + h)) - np.angle(round_trip(e0 - h)))
    slope /= 2 * h
    single = abs(scattering(right_part, e0)[1][0, 0])**2
    return e0, 2 * single / slope, single


# Resonance: line shape, then conditioning of both methods inside the line
e0, width, single = resonance(2.0)
peak = composed_T(diode(2.0), e0)
half = composed_T(diode(2.0), e0 + width / 2)
print(f"2 nm resonance: T at peak {peak:.6f}, at half width {half:.6f}")
assert abs(peak - 1) < 1e-5 and abs(half - 0.5) < 1e-3
s_peak = scattering(diode(2.0), e0 + width / 2)
assert abs(abs(s_peak[0][0, 0])**2 + half - 1) < 1e-6
print("barrier nm | E_res eV | width eV | eps/T1 | max err composed | 1/M22")
for b in (2.0, 3.0, 4.0):
    e0, width, single = resonance(b)
    errors = []
    for x in np.linspace(0.2, 1.0, 9):
        e = e0 + x * width
        true = reference_T(diode(b), e)
        errors.append((relative(composed_T(diode(b), e), true),
                       relative(shortcut_T(diode(b), e), true)))
    worst = np.max(errors, axis=0)
    print(f"{b:.0f} | {e0:.6f} | {width:.3e} | {EPS / single:.1e} | "
          f"{worst[0]:.1e} | {worst[1]:.1e}")
    assert np.all(worst < 1e3 * EPS / single)
    assert np.all(worst > 1e-2 * EPS / single)

# Size of neglected effects for the main device
base_T = composed_T(diode(MAIN), ENERGY)
print(f"main device: {MAIN:.0f} nm barriers, T = {base_T:.4e}")
GAP_GAN, GAP_ALN, MONOLAYER = 3.4, 6.0, 0.28
m_g = M_GAN * (1 + ENERGY / GAP_GAN)
m_a = M_ALN * (1 - (OFFSET - ENERGY) / GAP_ALN)
curved = composed_T(diode(MAIN, m_g, m_a), ENERGY)
print(f"rough gaps: GaN {GAP_GAN} eV, AlN {GAP_ALN} eV")
print(f"nonparabolic: AlN mass {m_a:.3f}, T = {curved:.3e}, "
      f"factor {curved / base_T:.2e}")
thicker = composed_T(diode(MAIN + MONOLAYER), ENERGY)
print(f"{MONOLAYER} nm more per barrier: T factor {thicker / base_T:.3e}")

BIAS = 0.1
tilt = -BIAS / (2 * MAIN + WELL)
biased = [(MAIN, M_ALN, OFFSET, tilt), (WELL, M_GAN, 0.0, tilt),
          (MAIN, M_ALN, OFFSET, tilt)]
coarse = composed_T(staircase(biased, 20), ENERGY)
fine = composed_T(staircase(biased, 40), ENERGY)
print(f"bias {BIAS} V: T = {fine:.4e}, shift 20 to 40 slices per layer "
      f"{relative(coarse, fine):.1e}")
assert relative(coarse, fine) < 0.01
assert relative(coarse, reference_T(staircase(biased, 20), ENERGY)) < 1e-10

CHARGE, EPS_ALN, EPS_GAN, SPACER = 0.10, 9.0, 10.0, 6.0   # C/m^2, -, -, nm
gan_length = WELL + SPACER
f_aln = (CHARGE / const.epsilon_0
         / (EPS_ALN + EPS_GAN * 2 * MAIN / gan_length)) * 1e-9   # V/nm
f_gan = f_aln * 2 * MAIN / gan_length
polar = [(MAIN, M_ALN, OFFSET, -f_aln), (WELL, M_GAN, 0.0, f_gan),
         (MAIN, M_ALN, OFFSET, -f_aln), (SPACER, M_GAN, 0.0, f_gan)]
coarse = composed_T(staircase(polar, 80), ENERGY)
fine = composed_T(staircase(polar, 160), ENERGY)
print(f"c-plane: charge {CHARGE * 100:.0f} uC/cm2, spacer {SPACER:.0f} nm, "
      f"permittivities {EPS_ALN:.0f}, {EPS_GAN:.0f}")
print(f"c-plane unscreened: AlN field {f_aln * 10:.2f} MV/cm, "
      f"drop {f_aln * MAIN:.2f} eV per barrier")
print(f"c-plane: T = {fine:.3e}, shift 80 to 160 slices "
      f"{relative(coarse, fine):.1e}")
assert relative(coarse, fine) < 0.1

LIFETIME = 10e-15
e0, width, single = resonance(MAIN)
broad = const.hbar / const.e / LIFETIME
print(f"coherent lifetime {const.hbar / const.e / width * 1e3:.3e} ms")
print(f"scattering time 10 fs (rough): width {broad * 1e3:.1f} meV, "
      f"peak factor {width / (width + broad):.1e}")
kt = const.k * 300 / const.e


def supply(e):
    return np.log1p(np.exp((ENERGY - e) / kt))


grid = np.linspace(0.005, 0.20, 80)
flow = np.array([composed_T(diode(MAIN), e) * supply(e) for e in grid])
background = np.sum((flow[1:] + flow[:-1]) / 2 * np.diff(grid))
resonant = np.pi / 2 * width * supply(e0)
print(f"300 K, Fermi energy {ENERGY} eV, kT = {kt * 1e3:.2f} meV")
print(f"supply-weighted T: resonance {resonant:.2e} eV, "
      f"0.005-0.20 eV {background:.2e} eV")
print("success")
```

It prints:

```
GaN mass 0.2, AlN mass 0.3 (electron masses)
band offset 2.0 eV, well 2.0 nm, energy 0.1 eV
hbar^2/2m0 = 0.038100 eV nm^2, AlN decay constant 3.8679 /nm
machine epsilon 2.220e-16
barrier nm | T composed | T eliminated | rel.err composed | 1/M22
1 | 6.78689e-08 | 6.78689e-08 | 8.9e-16 | 1.6e-15
2 | 1.29337e-14 | 1.26444e-14 | 1.3e-15 | 2.4e-15
3 | 2.46877e-21 | 1.81899e-11 | 2.7e-15 | 3.1e-15
4 | 4.71237e-28 | 1.52588e-05 | 3.3e-15 | 4.2e-15
5 | 8.99493e-35 | 1.28000e+03 | 1.1e-14 | 1.1e-14
6 | 1.71694e-41 | 2.68435e+08 | 5.1e-15 | 5.1e-15
6 nm, elimination in 60 digits: T = 1.71694e-41
6 nm, largest entry after full layers: scattering 1.000, transfer 2.413e+20
1.0 nm: median amplitude error / (eps/T) = 0.59
1.5 nm: median amplitude error / (eps/T) = 0.64
2.0 nm: median amplitude error / (eps/T) = 0.60
two channels: period 1.0 nm, Fourier amplitude 0.2 eV
lateral energy: GaN 7.521 eV, AlN 5.014 eV
AlN decay constants 3.852 and 7.387 /nm
barrier nm | T composed | T from M22^-1 | rel.err composed | M22^-1
2 | 1.45950e-14 | 1.45950e-14 | 2.2e-16 | 6.8e-07
4 | 6.05457e-28 | 4.75368e-28 | 3.3e-15 | 2.1e-01
6 | 2.51170e-41 | 6.38974e-53 | 4.4e-16 | 1.0e+00
2 nm resonance: T at peak 1.000000, at half width 0.500000
barrier nm | E_res eV | width eV | eps/T1 | max err composed | 1/M22
2 | 0.247377 | 1.277e-07 | 2.7e-10 | 6.9e-10 | 9.5e-10
3 | 0.247377 | 7.580e-11 | 4.6e-07 | 2.6e-06 | 1.9e-06
4 | 0.247377 | 4.497e-14 | 7.8e-04 | 2.6e-03 | 2.7e-03
main device: 4 nm barriers, T = 4.7124e-28
rough gaps: GaN 3.4 eV, AlN 6.0 eV
nonparabolic: AlN mass 0.205, T = 9.836e-24, factor 2.09e+04
0.28 nm more per barrier: T factor 1.314e-02
bias 0.1 V: T = 4.1476e-27, shift 20 to 40 slices per layer 6.8e-06
c-plane: charge 10 uC/cm2, spacer 6 nm, permittivities 9, 10
c-plane unscreened: AlN field 5.94 MV/cm, drop 2.38 eV per barrier
c-plane: T = 5.682e-10, shift 80 to 160 slices 1.6e-03
coherent lifetime 1.464e+01 ms
scattering time 10 fs (rough): width 65.8 meV, peak factor 6.8e-13
300 K, Fermi energy 0.1 eV, kT = 25.85 meV
supply-weighted T: resonance 2.36e-16 eV, 0.005-0.20 eV 7.90e-29 eV
success
```
